# Monolayer coverage by circular islands at constant nucleation rate and speed: test program

```python
# Result under test: mean coverage of a surface by circular islands,
#   theta(t) = 1 - exp(-X),  X = pi J v^2 t^3 / 3,
# J = nucleation rate per bare area and time, v = radial edge speed, t = time.
# Islands start with zero radius and stop growing where they meet.
# The simulation nucleates real islands on bare ground only, in a periodic box.
# "Phantom" events are random events that fall on covered ground.
# Lengths are in um and times in min.
import numpy as np
from math import pi, sqrt, exp, log, gamma, acos, factorial
from scipy.integrate import quad, solve_ivp
from scipy.constants import k as k_B, e as q_e

J, v = 5e-4, 2.0
times = [4.0, 8.0, 12.0]
t_example = 8.0
box, horizon, n_boxes, n_side = 200.0, 20.0, 100, 28
rim = 5.0                 # assumed width of nucleation-free rim
rng = np.random.default_rng(12345)


def exponent(t):
    return pi * J * v**2 * t**3 / 3


def coverage(t):
    return 1 - exp(-exponent(t))


t_c = (3 / (pi * J * v**2)) ** (1 / 3)


def time_to(theta):
    return t_c * (-log(1 - theta)) ** (1 / 3)


# Overlap of two discs, integrated over all relative positions
def lens_area(d, a, b):
    if d <= abs(a - b):
        return pi * min(a, b) ** 2
    if d >= a + b:
        return 0.0
    ca = (d * d + a * a - b * b) / (2 * d * a)
    cb = (d * d + b * b - a * a) / (2 * d * b)
    root = (-d + a + b) * (d + a - b) * (d - a + b) * (d + a + b)
    return (a * a * acos(max(-1, min(1, ca)))
            + b * b * acos(max(-1, min(1, cb))) - 0.5 * sqrt(max(root, 0)))


r1, r2 = 3.0, 7.0
lens_integral = quad(lambda d: 2 * pi * d * lens_area(d, r1, r2),
                     0, r1 + r2, points=[r2 - r1], limit=200)[0]
lens_formula = pi * r1**2 * pi * r2**2
assert abs(lens_integral / lens_formula - 1) < 1e-6


# Assumed law for failing supply: edge speed = v * (bare fraction),
# with J per bare area held constant.
# R = common radius clock; m1, m2 = sums of radius and radius^2 per area.
def starved(t, y):
    R, m1, m2 = y
    speed = v * exp(-pi * m2)
    return [speed, speed * J * t, 2 * speed * m1]


def reaches_99(t, y):
    return pi * y[2] - log(100)


slow = solve_ivp(starved, (0, 1000), [0, 0, 0], rtol=1e-9, atol=1e-12,
                 dense_output=True, events=reaches_99, max_step=5.0)
assert len(slow.t_events[0]) == 1
t99_starved = slow.t_events[0][0]


def starved_coverage(t):
    return 1 - exp(-pi * slow.sol(t)[2])


def wrap(a):
    return a - box * np.rint(a / box)


def nucleated(s, pair_distance, gap):
    """Events farther than gap from every earlier accepted island."""
    kept = np.zeros(len(s), dtype=bool)
    for i in range(len(s)):
        inside = pair_distance[i, :i] <= v * (s[i] - s[:i]) + gap
        kept[i] = not np.any(inside & kept[:i])
    return kept


axis = (np.arange(n_side) + 0.5) * box / n_side
probes = np.array([(x, y) for x in axis for y in axis])
angles = np.array([0, pi / 3, 2 * pi / 3])
normals = np.array([np.cos(angles), np.sin(angles)])

arrivals, arrivals_rim = [], []
density, density_rim, overlaps = [], [], []
cov_hex, cov_starved = [], []
phantom_error = blocking_error = 0.0
for b in range(n_boxes):
    n = rng.poisson(J * box**2 * horizon)
    s = np.sort(rng.uniform(0, horizon, n))
    pos = rng.uniform(0, box, (n, 2))
    pair = wrap(pos[:, None, :] - pos[None, :, :])
    pair = np.hypot(pair[..., 0], pair[..., 1])
    real = nucleated(s, pair, 0.0)
    sparse = nucleated(s, pair, rim)

    sep = wrap(probes[:, None, :] - pos[None, :, :])
    dist = np.hypot(sep[..., 0], sep[..., 1])
    reach = s + dist / v
    first = reach[:, real].min(axis=1)
    arrivals.append(first)
    arrivals_rim.append(reach[:, sparse].min(axis=1))
    density.append(real.sum() / box**2)
    density_rim.append(sparse.sum() / box**2)

    # Do phantom discs ever reach a probe before the real islands?
    gap_time = np.abs(reach.min(axis=1) - first).max()
    phantom_error = max(phantom_error, gap_time)

    # Is the winning island also first along its whole straight path?
    if b < 10:
        ids = np.flatnonzero(real)
        win = ids[reach[:, real].argmin(axis=1)]
        rows = np.arange(len(probes))
        f = rng.uniform(0, 1, len(probes))
        on_path = pos[win] + f[:, None] * sep[rows, win]
        d = wrap(on_path[:, None, :] - pos[None, ids, :])
        earliest = (s[ids] + np.hypot(d[..., 0], d[..., 1]) / v).min(axis=1)
        own = s[win] + f * dist[rows, win] / v
        blocking_error = max(blocking_error, np.abs(own - earliest).max())

    # Single, pair and triple overlaps, phantoms included
    m = (reach <= t_example).sum(axis=1).astype(float)
    overlaps.append([m.mean(), (m * (m - 1) / 2).mean(),
                     (m * (m - 1) * (m - 2) / 6).mean()])

    # Aligned hexagons whose edges advance at speed v
    gauge = np.abs(sep @ normals).max(axis=2)
    cov_hex.append(((s + gauge / v).min(axis=1) <= t_example).mean())

    # Islands sharing the starved speed history
    clock = slow.sol(s)[0]
    cov_starved.append(((clock + dist).min(axis=1)
                        <= slow.sol(12.0)[0]).mean())

arrivals, arrivals_rim = np.array(arrivals), np.array(arrivals_rim)
overlaps = np.array(overlaps)
assert phantom_error < 1e-9
assert blocking_error < 1e-9


def check(samples, expected, max_relative_error):
    """Box average must match within four standard errors."""
    samples = np.asarray(samples)
    mean = samples.mean()
    err = samples.std(ddof=1) / sqrt(len(samples))
    assert err < max_relative_error * expected, (err, expected)
    assert abs(mean - expected) < 4 * err, (mean, expected, err)
    return mean, err


sim = [check((arrivals <= t).mean(axis=1), coverage(t), 0.05) for t in times]
X = exponent(t_example)
terms = [X**k / factorial(k) for k in (1, 2, 3)]
sim_terms = [check(overlaps[:, k], terms[k], 0.10) for k in range(3)]
final_density = J * t_c * gamma(4 / 3)
sim_density = check(density, final_density, 0.03)
hex_factor = 2 * sqrt(3) / pi
hex_theory = 1 - exp(-hex_factor * X)
sim_hex = check(cov_hex, hex_theory, 0.05)
sim_starved = check(cov_starved, starved_coverage(12.0), 0.05)

# Nucleation-free rim
rim_boxes = (arrivals_rim <= t_example).mean(axis=1)
rim_err = rim_boxes.std(ddof=1) / sqrt(n_boxes)
t99_sim = np.quantile(arrivals, 0.99)
t99_rim = np.quantile(arrivals_rim, 0.99)
assert t99_rim < horizon

# Temperature error, Arrhenius speed with assumed activation energy
T, dT, E_act = 1300.0, 10.0, 2.5
speed_ratio = exp(E_act * q_e / k_B * (1 / T - 1 / (T + dT)))
# Finite starting radius
r0 = 1e-3
grown = v * t_example
r0_change = ((grown + r0) ** 3 - r0**3) / grown**3 - 1

print(f"nucleation rate J = {J:.1e} /um^2/min")
print(f"edge speed v = {v:.1f} um/min")
print(f"characteristic time t_c = {t_c:.3f} min")
for t, (mean, err) in zip(times, sim):
    print(f"t = {t:.0f} min: X = {exponent(t):.4f}, "
          f"coverage formula = {coverage(t):.4f}")
    print(f"   simulated coverage = {mean:.4f} +/- {err:.4f}")
for name, a, (mean, err) in zip(("single", "pair", "triple"),
                                terms, sim_terms):
    print(f"{name} term at {t_example:.0f} min: formula {a:.4f}, "
          f"simulated {mean:.4f} +/- {err:.4f}")
print(f"alternating sum of first two terms = {terms[0] - terms[1]:.4f}")
print(f"alternating sum of first three terms = {terms[0] - terms[1] + terms[2]:.4f}")
print(f"lens test radii = {r1:.0f} and {r2:.0f} um")
print(f"lens integral = {lens_integral:.3f} um^4, "
      f"product of areas = {lens_formula:.3f} um^4")
print(f"largest phantom lead = {phantom_error:.1e} min")
print(f"largest blocking error = {blocking_error:.1e} min")
print(f"time to 50 % = {time_to(0.5):.2f} min")
print(f"time to 99 % = {time_to(0.99):.2f} min")
print(f"final island density = {final_density:.3e} /um^2")
print(f"   the same = {final_density * 1e8:.3e} /cm^2")
print(f"   simulated = {sim_density[0]:.3e} +/- {sim_density[1]:.1e} /um^2")
print(f"mean area per island = {1 / final_density:.1f} um^2")
print(f"square root of this mean area = {1 / sqrt(final_density):.1f} um")
print("-- neglected effects --")
print(f"starved growth: coverage at 8 min = {starved_coverage(8.0):.4f}")
print(f"starved growth: coverage at 12 min = {starved_coverage(12.0):.4f}")
print(f"   simulated = {sim_starved[0]:.4f} +/- {sim_starved[1]:.4f}")
print(f"starved growth: time to 99 % = {t99_starved:.1f} min")
print(f"rim width without nucleation = {rim:.0f} um")
print(f"rim: coverage at 8 min = {rim_boxes.mean():.4f} +/- {rim_err:.4f}")
print(f"rim: island density = {np.mean(density_rim):.3e} /um^2")
print(f"simulated time to 99 %: no rim {t99_sim:.1f} min, "
      f"with rim {t99_rim:.1f} min")
print(f"hexagons: exponent factor = {hex_factor:.4f}")
print(f"hexagons: coverage at 8 min = {hex_theory:.4f}, "
      f"simulated {sim_hex[0]:.4f} +/- {sim_hex[1]:.4f}")
print(f"hexagons: time to 99 % = {time_to(0.99) / hex_factor**(1/3):.2f} min")
print(f"temperature = {T:.0f} K, error = {dT:.0f} K, "
      f"activation energy = {E_act:.1f} eV")
print(f"hotter, same J: speed ratio = {speed_ratio:.3f}, "
      f"time to 99 % = {time_to(0.99) / speed_ratio**(2/3):.2f} min")
print(f"starting radius {r0 * 1e3:.0f} nm: relative change of X at 8 min "
      f"= {r0_change:.1e}")
field_scatter = (arrivals <= t_example).mean(axis=1).std(ddof=1)
print(f"scatter of coverage at 8 min, {box:.0f} um field "
      f"= {field_scatter:.3f}")
print("success")
```

It prints:

```
nucleation rate J = 5.0e-04 /um^2/min
edge speed v = 2.0 um/min
characteristic time t_c = 7.816 min
t = 4 min: X = 0.1340, coverage formula = 0.1254
   simulated coverage = 0.1240 +/- 0.0016
t = 8 min: X = 1.0723, coverage formula = 0.6578
   simulated coverage = 0.6562 +/- 0.0042
t = 12 min: X = 3.6191, coverage formula = 0.9732
   simulated coverage = 0.9735 +/- 0.0013
single term at 8 min: formula 1.0723, simulated 1.0752 +/- 0.0098
pair term at 8 min: formula 0.5749, simulated 0.5834 +/- 0.0125
triple term at 8 min: formula 0.2055, simulated 0.2134 +/- 0.0107
alternating sum of first two terms = 0.4974
alternating sum of first three terms = 0.7029
lens test radii = 3 and 7 um
lens integral = 4352.496 um^4, product of areas = 4352.496 um^4
largest phantom lead = 0.0e+00 min
largest blocking error = 1.1e-14 min
time to 50 % = 6.92 min
time to 99 % = 13.00 min
final island density = 3.490e-03 /um^2
   the same = 3.490e+05 /cm^2
   simulated = 3.491e-03 +/- 2.0e-05 /um^2
mean area per island = 286.6 um^2
square root of this mean area = 16.9 um
-- neglected effects --
starved growth: coverage at 8 min = 0.4781
starved growth: coverage at 12 min = 0.7159
   simulated = 0.7140 +/- 0.0039
starved growth: time to 99 % = 86.1 min
rim width without nucleation = 5 um
rim: coverage at 8 min = 0.6448 +/- 0.0043
rim: island density = 2.360e-03 /um^2
simulated time to 99 %: no rim 13.0 min, with rim 13.1 min
hexagons: exponent factor = 1.1027
hexagons: coverage at 8 min = 0.6935, simulated 0.6918 +/- 0.0042
hexagons: time to 99 % = 12.59 min
temperature = 1300 K, error = 10 K, activation energy = 2.5 eV
hotter, same J: speed ratio = 1.186, time to 99 % = 11.61 min
starting radius 1 nm: relative change of X at 8 min = 1.9e-04
scatter of coverage at 8 min, 200 um field = 0.042
success
```
